\section*{Response of a two-electron bond in two-configuration SCF theory}

Two electrons move about two fixed nuclei of charge $Z$, a distance $R$ apart. We use the nonrelativistic Hamiltonian and atomic units (bohr, hartree). The electron repulsion is $\lambda/r_{12}$, and $(ij|kl)$ is the repulsion between the distributions $ij$ and $kl$, including $\lambda$. The reference system is H$_2$, with $Z=\lambda=1$ and $R=1.4$; other values of $Z$ and $\lambda$ define model systems. How does the correlation respond when one parameter changes? Answer each prompt before reading on.

\subsection*{The two-configuration energy}

Each nucleus carries one normalised STO-3G function, $a$ or $b$. It combines three normalised Gaussians whose exponents are $\zeta^2$ times 0.109818, 0.405771 and 2.22766, with coefficients 0.444635, 0.535328 and 0.154329 and scale $\zeta=1.24$. With $S=\langle a|b\rangle$, inversion symmetry fixes the orbitals:
\begin{equation}
g=\frac{a+b}{\sqrt{2(1+S)}},\qquad u=\frac{a-b}{\sqrt{2(1-S)}}.
\end{equation}
The self-consistent field (SCF) problem therefore reduces to optimising one angle in
\begin{equation}
\Psi=\cos\theta\,|g\bar g|-\sin\theta\,|u\bar u|,
\end{equation}
where the determinants are normalised and an overbar denotes spin down. Their energies, including nuclear repulsion, are $E_{gg}$, the restricted Hartree--Fock (RHF) energy, and $E_{uu}=E_{gg}+2\Delta$. Their coupling $K=(gu|gu)$ is the self-repulsion of a real distribution and hence positive.

\textbf{Predict.} Which sign of $\theta$ lowers the energy?

A positive one, since
\begin{equation}
E(\theta)=E_{gg}+\Delta-\Delta\cos2\theta-K\sin2\theta .
\end{equation}
The minimum occurs when the unit vector $(\cos2\theta,\sin2\theta)$ is parallel to $(\Delta,K)$:
\begin{equation}\label{eq:min}
\tan2\theta=\frac{K}{\Delta},\qquad E=E_{gg}-\varepsilon,\qquad \varepsilon=\sqrt{\Delta^2+K^2}-\Delta .
\end{equation}
We call $\varepsilon$ the correlation gain. The determinants differ in two spin orbitals, so the one-particle density matrix is diagonal, with occupations $n_g=2\cos^2\theta$ and $n_u=2\sin^2\theta$.

\subsection*{The reference values}

Let $T$ be the kinetic energy, $V$ the attraction to both nuclei, $h=T+V$ and $U=(aa|aa)$. Expanding the orbitals gives, with the upper signs for $J_g=(gg|gg)$ and the lower for $J_u=(uu|uu)$,
\begin{equation}
J_{g,u}=\frac{U+(aa|bb)+2(ab|ab)\pm4(aa|ab)}{2(1\pm S)^2},
\end{equation}
\begin{equation}\label{eq:ek}
E_{gg}=\frac{2(h_{aa}+h_{ab})}{1+S}+J_g+\frac{Z^2}{R},\qquad K=\frac{U-(aa|bb)}{2(1-S^2)}.
\end{equation}
The half-gap has three parts, $\Delta=\Delta_T+\Delta_V+\Delta_J$:
\begin{equation}\label{eq:parts}
\Delta_T=\frac{2(ST_{aa}-T_{ab})}{1-S^2},\quad
\Delta_V=\frac{2(SV_{aa}-V_{ab})}{1-S^2},\quad
\Delta_J=\frac{J_u-J_g}{2}.
\end{equation}

The integrals follow from the Gaussian product theorem. For $e^{-\alpha|\mathbf r-\mathbf A|^2}$ and $e^{-\beta|\mathbf r-\mathbf B|^2}$ put $\gamma=\alpha+\beta$, $\mu=\alpha\beta/\gamma$, $d=|\mathbf A-\mathbf B|$ and $\mathbf P=(\alpha\mathbf A+\beta\mathbf B)/\gamma$. Their overlap is $s=(\pi/\gamma)^{3/2}e^{-\mu d^2}$ and their kinetic integral is $\mu(3-2\mu d^2)s$. The attraction to a nucleus at $\mathbf C$ and the repulsion with a second, primed product are
\begin{equation}
-Zs\,\phi(\gamma,|\mathbf P-\mathbf C|),\qquad
\lambda ss'\,\phi\!\left(\frac{\gamma\gamma'}{\gamma+\gamma'},|\mathbf P-\mathbf P'|\right),
\end{equation}
where $\phi(\gamma,D)=\operatorname{erf}(\sqrt\gamma\,D)/D$ and $\phi(\gamma,0)=2\sqrt{\gamma/\pi}$.

At the reference point $S=0.6593$, $U=0.7746$, $K=0.1813$ and
\begin{equation}
\Delta_T=0.9363,\quad \Delta_V=-0.1591,\quad \Delta_J=0.0115,\quad \Delta=0.7886.
\end{equation}
Thus $\theta=6.47^\circ$ and $n_u=0.0254$. The gain $\varepsilon=0.0206$ lowers the energy from $E_{gg}=-1.1167$ to $E=-1.1373$ hartree.

\subsection*{A rule for the response}

For a positive quantity $Q$ and a parameter $p$, define the sensitivity $[Q]_p=\partial\ln Q/\partial\ln p$, with the other parameters fixed.

\textbf{Predict.} If $K$ and $\Delta$ grow by the same factor, what happens to $n_u$ and $\varepsilon$?

By Eq.~\eqref{eq:min}, $n_u$ stays fixed and $\varepsilon$ grows by that factor. For a general change with $\Delta>0$, put $c=\cos2\theta=\Delta/\sqrt{\Delta^2+K^2}$. Differentiating $\varepsilon$ and $n_u=1-c$ gives
\begin{equation}\label{eq:rule}
[\varepsilon]_p=(1+c)[K]_p-c[\Delta]_p,\qquad
[n_u]_p=c(1+c)\bigl([K]_p-[\Delta]_p\bigr).
\end{equation}
Here $c=0.9746$, close to 1. For a mental estimate, use $[\varepsilon]_p\approx2[K]_p-[\Delta]_p$ and $[n_u]_p\approx2([K]_p-[\Delta]_p)$.

\subsection*{Change 1: stronger electron repulsion}

\textbf{Predict.} Does the gain grow in proportion to $\lambda$?

The coupling is proportional to $\lambda$, so $[K]_\lambda=1$. The half-gap responds through its small part $\Delta_J$, so $[\Delta]_\lambda=\Delta_J/\Delta=0.0145$. Both $\varepsilon$ and $n_u$ should therefore grow nearly quadratically. Equation~\eqref{eq:rule} gives $[\varepsilon]_\lambda=1.960$ and $[n_u]_\lambda=1.896$.

\subsection*{Change 2: larger nuclear charge}

\textbf{Predict.} With the basis held fixed, does a stronger attraction widen the gap and suppress the mixing?

The coupling does not contain $Z$, so $[K]_Z=0$, and the sign of $\Delta_V$ decides. By Eq.~\eqref{eq:parts}, we must compare the mean potential energy of the distribution $a^2$, $V_{aa}=-1.880$, with that of the normalised overlap distribution $ab/S$, $V_{ab}/S=-1.812$. The overlap distribution is the less strongly attracted. Orbital $g$ moves charge into it and $u$ moves charge out of it, so raising $Z$ favours $u$.

The gap narrows, with $[\Delta]_Z=\Delta_V/\Delta=-0.202$, and the mixing increases. In this fixed-basis model $[\varepsilon]_Z=0.197$ and $[n_u]_Z=0.388$, both smaller than the responses to $\lambda$.

\subsection*{Change 3: a longer bond}

\textbf{Predict.} Find the limits of $\Delta$ and $K$ at large $R$. Do their changes cooperate or compete?

Every integral containing the product $ab$ vanishes, as does $(aa|bb)$. Hence $\Delta\to0$, while $K\to U/2=0.3873$, above its reference value. These limits suggest a falling gap and a rising coupling, both of which increase the correlation. Differentiating the integrals at the reference point confirms the signs: $[\Delta]_R=-1.155$ and $[K]_R=0.229$. Then $[\varepsilon]_R=1.577$ and $[n_u]_R=2.662$, with the closing gap supplying the larger share of each.

\subsection*{Change 4: more compact atomic functions}

The overlap depends on $\zeta$ and $R$ through $x=\zeta R$, so raising $\zeta$ reduces it as stretching does.

\textbf{Predict.} Does $n_u$ rise as much as it does on stretching?

Measuring lengths in units of $1/\zeta$ shows that
\begin{equation}\label{eq:scale}
\Delta_T=\zeta^2t(x),\quad \Delta_V=Z\zeta v(x),\quad \Delta_J=\lambda\zeta j(x),\quad K=\lambda\zeta k(x),
\end{equation}
where $t$, $v$, $j$ and $k$ are functions of $x$ alone. No new integrals are needed:
\begin{equation}
[K]_\zeta=[K]_R+1,\qquad [\Delta]_\zeta=[\Delta]_R+1+\frac{\Delta_T}{\Delta}.
\end{equation}
The extra power of $\zeta$ in the kinetic energy subtracts $\Delta_T/\Delta=1.187$ from the stretching value $[K]_R-[\Delta]_R=1.383$ and cancels most of it. The occupation rises weakly, $[n_u]_\zeta=0.378$. The gain responds more strongly, $[\varepsilon]_\zeta=1.420$, because $K$ and $\Delta$ both grow.

\subsection*{Checking the predictions}

Multiply each parameter in turn by an assumed factor $f=1.1$. Treating the sensitivity as constant predicts a relative change $f^{[Q]_p}-1$. Re-evaluating the integrals and Eq.~\eqref{eq:min} gives the calculated change. All eight predicted signs hold; the entries are percentages.

\begin{center}
\begin{tabular}{ccccc}
\hline
Parameter & $\varepsilon$, predicted & $\varepsilon$, calculated & $n_u$, predicted & $n_u$, calculated\\
\hline
$\lambda$ & 20.5 & 20.5 & 19.8 & 19.7\\
$Z$ & 1.9 & 2.0 & 3.8 & 4.0\\
$R$ & 16.2 & 16.9 & 28.9 & 30.0\\
$\zeta$ & 14.5 & 15.0 & 3.7 & 4.2\\
\hline
\end{tabular}
\end{center}

\subsection*{Change 5: breaking the bond}

Restore $Z=\lambda=1$ and the reference $\zeta$, and let $R$ grow without bound.

\textbf{Predict.} What becomes of the ionic terms, which put both electrons on one atom, and of the RHF error?

The spatial part of $\Psi$ is proportional to $ab+ba+\eta(aa+bb)$, where each product lists electron 1 first and
\begin{equation}
\eta=\frac{(1-S)\cos\theta-(1+S)\sin\theta}{(1-S)\cos\theta+(1+S)\sin\theta}.
\end{equation}
Since $\Delta\to0$ while $K$ stays positive, $\theta\to\pi/4$ and both occupations tend to 1. With $S\to0$ this gives $\eta\to0$: the ionic terms cancel. RHF has $\theta=0$ and keeps $\eta=1$, so at $S=0$ half of its weight is ionic and should cost $U/2$.

To check this, let $h_0=-0.4666$ be the energy of one atom in this basis. Up to terms with Gaussian decay in $R$, $h_{aa}=h_0-1/R$ and $(aa|bb)=1/R$. Equations~\eqref{eq:ek} and \eqref{eq:min} then give
\begin{equation}
E_{gg}\simeq2h_0+\frac U2-\frac1{2R},\qquad
\varepsilon\simeq K\simeq\frac U2-\frac1{2R},\qquad E\simeq2h_0 .
\end{equation}
The full integrals show the approach to this limit:

\begin{center}
\begin{tabular}{cccccc}
\hline
$R$ (bohr) & $\theta$ (degrees) & $n_u$ & $\eta$ & $E_{gg}-2h_0$ & $E-2h_0$\\
\hline
1.4 & 6.5 & 0.025 & 0.288 & $-0.1836$ & $-0.2041$\\
2.8 & 20.4 & 0.242 & 0.222 & $0.0168$ & $-0.0680$\\
5.6 & 42.7 & 0.920 & 0.021 & $0.2745$ & $-0.0005$\\
$\infty$ & 45 & 1 & 0 & $0.3873$ & 0\\
\hline
\end{tabular}
\end{center}

RHF ends too high by $(aa|aa)/2=0.3873$ hartree. The second configuration removes both this excess and the term $-1/(2R)$, leaving the energy of two neutral atoms in the same basis.